# Optical Signal-to-Noise Ratio of a Ten-Span Amplified Fibre Link: test program

```python
"""
Result under test: after N equal spans, each followed by an amplifier that
exactly restores the launch power P,
    OSNR = P / (N * (F*G - 1) * h*nu * B),   B = c*dlam/lam**2,
and this is about 23 dB for N=10, G=20 dB, F=5 dB, P=0 dBm, dlam=0.1 nm.
G: gain = span loss; F: noise figure (linear); nu: optical frequency;
B: reference bandwidth; n_sp: spontaneous-emission factor.
ASE (amplified spontaneous emission) is counted in both polarizations.
"""
import numpy as np
from scipy.constants import h, c, k
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.stats import poisson


def db(ratio):
    return 10 * np.log10(ratio)


# ----- inputs -----
spans = 10
loss_db, nf_db, launch_dbm = 20.0, 5.0, 0.0
wavelength, width = 1550e-9, 0.1e-9
gain = 10 ** (loss_db / 10)
noise_factor = 10 ** (nf_db / 10)
launch = 1e-3 * 10 ** (launch_dbm / 10)


def reference_noise(lam):
    """One photon energy times the reference bandwidth, in W."""
    return h * c / lam * c * width / lam**2


def osnr_formula(lam, number):
    return launch / (number * (noise_factor * gain - 1) * reference_noise(lam))


nu = c / wavelength
bandwidth = c * width / wavelength**2
quantum_power = reference_noise(wavelength)
n_sp = (noise_factor * gain - 1) / (2 * (gain - 1))
ase_one = (noise_factor * gain - 1) * quantum_power
osnr = osnr_formula(wavelength, spans)

# ----- bandwidth against the exact frequency difference -----
exact_bandwidth = c / (wavelength - width / 2) - c / (wavelength + width / 2)
assert abs(bandwidth / exact_bandwidth - 1) < 1e-7

# ----- photon statistics from the birth-death master equation -----
# A small gain keeps the photon-number space small.
test_gain = 4.0
emission = n_sp * np.log(test_gain)
absorption = (n_sp - 1) * np.log(test_gain)
numbers = np.arange(551)
birth = emission * (numbers + 1.0)
birth[-1] = 0.0
death = absorption * numbers
generator = (np.diag(-birth - death) + np.diag(birth[:-1], -1)
             + np.diag(death[1:], 1))
propagator = expm(generator)
added = n_sp * (test_gain - 1)
variances = []
for mean_in in (10.0, 20.0):
    prob = propagator @ poisson.pmf(numbers, mean_in)
    mean_out = prob @ numbers
    variance = prob @ (numbers - mean_out) ** 2
    variances.append(variance)
    assert abs(mean_out / (test_gain * mean_in + added) - 1) < 1e-6
    law = test_gain * mean_in * (1 + 2 * added) + added * (added + 1)
    assert abs(variance / law - 1) < 1e-5
# For large input, SNR_in/SNR_out tends to (d variance/d mean_in)/gain**2.
nf_master = (variances[1] - variances[0]) / 10.0 / test_gain**2
nf_law = (1 + 2 * added) / test_gain
assert abs(nf_master / nf_law - 1) < 1e-5

# ----- number of modes in duration 1 and bandwidth 40 -----
time_bandwidth = 40
nodes, weights = np.polynomial.legendre.leggauss(160)
times, weights = nodes / 2, weights / 2
kernel = time_bandwidth * np.sinc(
    time_bandwidth * (times[:, None] - times[None, :]))
root_w = np.sqrt(weights)
eigenvalues = np.linalg.eigvalsh(root_w[:, None] * kernel * root_w[None, :])
mode_count = int(np.sum(eigenvalues > 0.5))
assert abs(mode_count - time_bandwidth) <= 1

# ----- whole link by direct integration of the mean photon number -----
rate = np.log(gain)


def fibre(z, m):
    return -rate * m


def amplifier(z, m):
    return rate * m + n_sp * rate


# Component 0: noise alone; component 1: signal plus noise, in one mode.
signal_photons = 1.0e5
state = np.array([0.0, signal_photons])
osnr_chain = []
for _ in range(spans):
    for section in (fibre, amplifier):
        state = solve_ivp(section, (0, 1), state, method="DOP853",
                          rtol=1e-10, atol=1e-10).y[:, -1]
    signal_now = launch * (state[1] - state[0]) / signal_photons
    noise_now = 2 * state[0] * h * nu * exact_bandwidth
    osnr_chain.append(signal_now / noise_now)
for index, value in enumerate(osnr_chain):
    assert abs(value / osnr_formula(wavelength, index + 1) - 1) < 1e-6
assert abs(db(osnr_chain[-1]) - 23) < 0.1

# ----- decibel budget, which drops the 1 beside F*G -----
quantum_dbm = db(quantum_power / 1e-3)
osnr_budget = launch_dbm - quantum_dbm - nf_db - loss_db - db(spans)
assert abs(osnr_budget - db(osnr_chain[-1])) < 0.02

# ----- neglected effects -----
channels, spacing = 80, 50e9
osnr_booster = osnr_formula(wavelength, spans + 1)

# Amplifiers hold signal plus ASE constant in each channel slot.
slot_quantum = h * nu * spacing
signal, noise = launch, 0.0
for _ in range(spans):
    arriving = (signal + noise) / gain
    spont = 2 * n_sp * slot_quantum
    held_gain = (launch + spont) / (arriving + spont)
    signal *= held_gain / gain
    noise = noise * held_gain / gain + spont * (held_gain - 1)
    assert abs((signal + noise) / launch - 1) < 1e-12
osnr_droop = signal / (noise * bandwidth / spacing)
thermal_photons = 1 / np.expm1(h * nu / (k * 300))
input_photons = launch / gain / slot_quantum
added_link = n_sp * (gain - 1)
nf_correction = added_link * (added_link + 1) / (gain**2 * input_photons)

# Kerr interference: Gaussian-noise model, flat filled spectrum,
# middle channel, equal power in both polarizations, contributions of the
# spans added as powers. The closed form and the integral both use the
# long-span approximation of the mixing efficiency.
span_length = 100e3
alpha = np.log(gain) / span_length
gamma, beta2 = 1.3e-3, 2.17e-26  # 1/(W m), magnitude in s^2/m
effective_length = (1 - 1 / gain) / alpha
total_band = channels * spacing
density = launch / spacing
closed = (8 / 27 * gamma**2 * density**3 * effective_length**2
          * np.arcsinh(np.pi**2 / 2 * beta2 / alpha * total_band**2)
          / (np.pi * beta2 / alpha))
mismatch = 4 * np.pi**2 * beta2 / alpha
half = total_band / 2


def log_integrand(u):
    f = np.exp(u)
    return (np.arctan(mismatch * f * (half - f))
            + np.arctan(mismatch * f * half)) / mismatch


area = 2 * quad(log_integrand, np.log(1e3), np.log(half), limit=300)[0]
integral = 16 / 27 * gamma**2 * density**3 * effective_length**2 * area
assert abs(closed / integral - 1) < 0.02
kerr_noise = spans * closed * bandwidth
snr_kerr = launch / (spans * ase_one + kerr_noise)

# ----- output -----
print(f"spans: {spans}")
print(f"span loss = amplifier gain: {loss_db:.1f} dB = {gain:.1f}")
print(f"noise figure: {nf_db:.1f} dB = {noise_factor:.4f}")
print(f"launch power: {launch_dbm:.1f} dBm = {launch*1e3:.3f} mW")
print(f"wavelength: {wavelength*1e9:.1f} nm, band {width*1e9:.1f} nm")
print(f"optical frequency: {nu/1e12:.3f} THz")
print(f"photon energy: {h*nu:.4e} J")
print(f"reference bandwidth: {bandwidth/1e9:.3f} GHz")
print(f"h nu B: {quantum_power*1e9:.4f} nW = {quantum_dbm:.3f} dBm")
print(f"F G - 1: {noise_factor*gain-1:.2f}")
print(f"spontaneous-emission factor: {n_sp:.4f}")
print(f"ASE of one amplifier in B: {ase_one*1e6:.4f} uW")
print(f"ASE of all amplifiers in B: {spans*ase_one*1e6:.4f} uW")
print(f"OSNR, full formula: {osnr:.2f} = {db(osnr):.3f} dB")
print(f"OSNR, decibel budget: {osnr_budget:.3f} dB")
for count in (1, 2, 5, 10):
    print(f"OSNR integrated, {count} spans: {db(osnr_chain[count-1]):.3f} dB")
for lam_nm in (1530, 1565):
    print(f"OSNR at {lam_nm} nm: {db(osnr_formula(lam_nm*1e-9, spans)):.3f} dB")
print("--- checks of the noise law ---")
print(f"test gain: {test_gain:.1f}")
print(f"noise factor, master equation: {nf_master:.5f}")
print(f"noise factor, formula: {nf_law:.5f}")
print(f"modes counted for B T = {time_bandwidth}: {mode_count}")
print("--- neglected effects ---")
print(f"channels: {channels}, spacing {spacing/1e9:.0f} GHz")
print(f"OSNR with noisy booster: {db(osnr_booster):.3f} dB")
print(f"signal droop at constant total power: {-db(signal/launch):.3f} dB")
print(f"OSNR with droop: {db(osnr_droop):.3f} dB")
print(f"thermal photons per mode, 300 K: {thermal_photons:.1e}")
print(f"signal photons per mode at amplifier input, if in one polarization: {input_photons:.0f}")
print(f"finite-signal addition to noise factor: {nf_correction:.5f}")
print(f"span length: {span_length/1e3:.0f} km")
print(f"fibre loss: {loss_db/(span_length/1e3):.2f} dB/km")
print(f"Kerr coefficient: {gamma*1e3:.2f} 1/(W km)")
print(f"dispersion |beta2|: {beta2*1e27:.1f} ps^2/km")
print(f"effective length: {effective_length/1e3:.2f} km")
print(f"Kerr model, closed form / integral: {closed/integral:.4f}")
print(f"Kerr interference in B: {kerr_noise*1e6:.2f} uW")
print(f"signal/(ASE + Kerr) in B: {db(snr_kerr):.2f} dB")
print(f"Kerr penalty: {db(osnr/snr_kerr):.2f} dB")
print("all tests passed")
```

It prints:

```
spans: 10
span loss = amplifier gain: 20.0 dB = 100.0
noise figure: 5.0 dB = 3.1623
launch power: 0.0 dBm = 1.000 mW
wavelength: 1550.0 nm, band 0.1 nm
optical frequency: 193.414 THz
photon energy: 1.2816e-19 J
reference bandwidth: 12.478 GHz
h nu B: 1.5992 nW = -57.961 dBm
F G - 1: 315.23
spontaneous-emission factor: 1.5921
ASE of one amplifier in B: 0.5041 uW
ASE of all amplifiers in B: 5.0411 uW
OSNR, full formula: 198.37 = 22.975 dB
OSNR, decibel budget: 22.961 dB
OSNR integrated, 1 spans: 32.975 dB
OSNR integrated, 2 spans: 29.964 dB
OSNR integrated, 5 spans: 25.985 dB
OSNR integrated, 10 spans: 22.975 dB
OSNR at 1530 nm: 22.806 dB
OSNR at 1565 nm: 23.100 dB
--- checks of the noise law ---
test gain: 4.0
noise factor, master equation: 2.63809
noise factor, formula: 2.63809
modes counted for B T = 40: 40
--- neglected effects ---
channels: 80, spacing 50 GHz
OSNR with noisy booster: 22.561 dB
signal droop at constant total power: 0.088 dB
OSNR with droop: 22.935 dB
thermal photons per mode, 300 K: 3.7e-14
signal photons per mode at amplifier input, if in one polarization: 1561
finite-signal addition to noise factor: 0.00160
span length: 100 km
fibre loss: 0.20 dB/km
Kerr coefficient: 1.30 1/(W km)
dispersion |beta2|: 21.7 ps^2/km
effective length: 21.50 km
Kerr model, closed form / integral: 1.0000
Kerr interference in B: 1.75 uW
signal/(ASE + Kerr) in B: 21.68 dB
Kerr penalty: 1.29 dB
all tests passed
```
